# Shortest useful plating pulse: double-layer charging and its first correction: verification in Python

```python
# Result under test: a plating pulse must outlast the double-layer charging
# time t_c = C*V/i. With symmetric Butler-Volmer kinetics and V well
# above b (p of about 3 or more), t_c is nearly the time when half the applied
# current deposits metal, and a pulse of 2*t_c from rest ends with nearly all
# of the current depositing metal. Such a pulse deposits about half its charge
# before it ends; the stored rest deposits afterwards.
# Symbols: C capacitance per area, V steady overpotential, i applied current
# density, b = 2kT/e, tau = C*b/i, p = V/b. Units: s, V, A, cm, mol.
import numpy as np
from scipy.constants import k, e, N_A
from scipy.integrate import solve_ivp, simpson

current = 0.100
voltage = 0.200
capacitance = 20e-6
temperature = 298.15
diffusivity = 1e-5
concentration = 0.5e-3
conductivity = 0.2
electrode_gap = 5.0
site_density = 1.5e15
faraday = e * N_A
thermal_voltage = k * temperature / e
b = 2 * thermal_voltage
p = voltage / b
a = np.tanh(p / 2)
tau = capacitance * b / current
t_c = capacitance * voltage / current
exchange = current / (2 * np.sinh(p))
us = 1e6


def metal_current(eta):
    return 2 * exchange * np.sinh(eta / b)


def eta_on(t):
    growth = np.exp(t / (tau * np.tanh(p)))
    return 2 * b * np.arctanh(a * (growth - 1) / (growth + a**2))


def time_to_fraction(fraction):
    y = np.tanh(np.arcsinh(fraction * np.sinh(p)) / 2)
    return tau * np.tanh(p) * np.log(a * (1 + a * y) / (a - y))


def eta_off(t, eta_start):
    decay = np.exp(-t / (tau * np.sinh(p)))
    return 2 * b * np.arctanh(np.tanh(eta_start / (2 * b)) * decay)


def integrate(rate, start, duration, points=2001, events=None):
    return solve_ivp(rate, (0, duration), [start], method="DOP853",
                     t_eval=np.linspace(0, duration, points),
                     rtol=1e-9, atol=1e-12, events=events)


def crossing_time(fraction, reaction=metal_current,
                  supply=lambda eta: current,
                  cap=lambda eta: capacitance):
    def rate(t, y):
        return (supply(y) - reaction(y)) / cap(y)

    def event(t, y):
        return reaction(y[0]) - fraction * current
    return integrate(rate, 0.0, 5 * t_c, events=event).t_events[0][0]


# Charging with reaction: direct integration against the closed solution.
fractions = (0.1, 0.5, 0.9, 0.99)
for fraction in fractions:
    direct = crossing_time(fraction)
    assert abs(direct / time_to_fraction(fraction) - 1) < 1e-4
t_half = crossing_time(0.5)
assert abs(t_half / t_c - 1) < 0.03


def on_rate(t, y):
    return (current - metal_current(y)) / capacitance


def off_rate(t, y):
    return -metal_current(y) / capacitance


run = integrate(on_rate, 0.0, 5 * t_c)
logistic = 1 / (1 + np.exp(-(run.t - t_c) / tau))
logistic_error = np.max(np.abs(metal_current(run.y[0]) / current - logistic))
assert logistic_error < 0.03

# Metal charge in the pulse: quadrature against the charge-balance formula.
pulse_table = []
for ratio in (0.5, 1, 2, 5, 10):
    duration = ratio * t_c
    run = integrate(on_rate, 0.0, duration)
    deposited = simpson(metal_current(run.y[0]), x=run.t)
    share = deposited / (current * duration)
    formula = 1 - capacitance * eta_on(duration) / (current * duration)
    assert abs(share - formula) < 1e-5
    assert share >= 1 - t_c / duration - 1e-6
    final = metal_current(run.y[0, -1]) / current
    pulse_table.append((ratio, duration, final, share))
assert pulse_table[2][2] > 0.95 and abs(pulse_table[2][3] - 0.5) < 0.02
assert abs(pulse_table[4][3] - 0.9) < 0.01

# Open circuit: discharge law and recovery of the stored charge as metal.
t_min = 2 * t_c
eta_end = eta_on(t_min)
discharge_constant = tau * np.sinh(p)
run = integrate(off_rate, eta_end, 20 * discharge_constant, 20001)
assert np.max(np.abs(run.y[0] - eta_off(run.t, eta_end))) < 1e-6
stored = capacitance * eta_end
recovered = simpson(metal_current(run.y[0]), x=run.t)
assert abs(recovered / stored - 1) < 1e-3
x_tenth = np.arcsinh(0.1 * np.sinh(eta_end / b))
t_tenth = discharge_constant * np.log(
    np.tanh(eta_end / (2 * b)) / np.tanh(x_tenth / 2))
ratio_tenth = metal_current(eta_off(t_tenth, eta_end)) / metal_current(eta_end)
assert abs(ratio_tenth - 0.1) < 1e-8
tenth_run = integrate(off_rate, eta_end, t_tenth)
assert abs(metal_current(tenth_run.y[0, -1])
           / metal_current(eta_end) - 0.1) < 1e-5


# Pulse trains with a ten percent duty cycle and equal mean current.
def pulse_train(on_time, periods):
    eta = 0.0
    for number in range(periods):
        points = 2001 if number == periods - 1 else 2
        on = integrate(on_rate, eta, on_time, points)
        off = integrate(off_rate, on.y[0, -1], 9 * on_time, points)
        eta = off.y[0, -1]
    i_on, i_off = metal_current(on.y[0]), metal_current(off.y[0])
    mean = (simpson(i_on, x=on.t) + simpson(i_off, x=off.t)) / (10 * on_time)
    return on_time, min(i_on.min(), i_off.min()), i_on.max(), mean


trains = [pulse_train(1e-6, 150), pulse_train(t_min, 8),
          pulse_train(10 * t_c, 4)]
for train in trains:
    assert abs(train[3] / (0.1 * current) - 1) < 0.01
assert (trains[0][2] - trains[0][1]) / trains[0][3] < 0.2
assert trains[1][2] > 0.95 * current and trains[2][2] > 0.99 * current

# Diffusion: finite-volume solution against the Sand time and root-time law.
sand_time = np.pi * diffusivity * (faraday * concentration / (2 * current))**2
cells, steps = 400, 1000
h = 8 * np.sqrt(diffusivity * sand_time) / cells
dt = sand_time / steps
operator = (np.diag(-2 * np.ones(cells)) + np.diag(np.ones(cells - 1), 1)
            + np.diag(np.ones(cells - 1), -1))
operator[0, 0] = -1
operator *= diffusivity / h**2
identity = np.eye(cells)
inverse = np.linalg.inv(identity - dt * operator / 2)
propagator = inverse @ (identity + dt * operator / 2)
source = np.zeros(cells)
source[0] = current / (faraday * h)
push = inverse @ (dt * source)
drop = np.zeros(cells)
surface_drop = {}
for step in range(1, steps + 1):
    drop = propagator @ drop + push
    if step in (steps // 4, steps):
        surface_drop[step] = (drop[0] + current * h
                              / (2 * faraday * diffusivity)) / concentration
assert abs(surface_drop[steps] - 1) < 0.005
assert abs(surface_drop[steps // 4] - 0.5) < 0.005
depletion = np.sqrt(t_min / sand_time)
nernst_shift = -thermal_voltage * np.log(1 - depletion)

# Neglected effects, each sized by a fresh integration.
resistance = electrode_gap / conductivity
source_voltage = voltage + current * resistance
t_source = crossing_time(
    0.5, supply=lambda eta: (source_voltage - eta) / resistance)
t_varying = crossing_time(
    0.5, cap=lambda eta: capacitance * (0.75 + 0.5 * eta / voltage))
divalent_exchange = current / (np.exp(p) - np.exp(-3 * p))
t_divalent = crossing_time(
    0.5, reaction=lambda eta: divalent_exchange
    * (np.exp(eta / b) - np.exp(-3 * eta / b)))
for changed in (t_source, t_varying, t_divalent):
    assert abs(changed / t_half - 1) < 0.10
monolayer_charge = site_density * e

print(f"Applied current density: {current*1e3:.0f} mA/cm2")
print(f"Steady overpotential: {voltage:.3f} V")
print(f"Double-layer capacitance: {capacitance*us:.0f} uF/cm2")
print(f"Temperature: {temperature:.2f} K")
print(f"Kinetic voltage b: {b*1e3:.2f} mV; p = V/b: {p:.3f}")
print(f"Exchange current density: {exchange*1e3:.2f} mA/cm2")
print(f"Charge to fill layer: {capacitance*voltage*us:.2f} uC/cm2")
print(f"Charging time t_c: {t_c*us:.1f} us")
print(f"Changeover time scale tau: {tau*us:.2f} us")
print(f"Shortest useful pulse 2 t_c: {t_min*us:.1f} us = {t_min*1e3:.3f} ms")
for fraction in fractions:
    print(f"Time to {100*fraction:.0f}% metal current: "
          f"{time_to_fraction(fraction)*us:.1f} us")
print(f"Largest error of logistic current fraction: {logistic_error:.4f}")
print("Pulse: length/t_c, length us, final metal current %, charge share %")
for ratio, duration, final, share in pulse_table:
    print(f"  {ratio:4.1f} {duration*us:7.1f} {100*final:7.2f} {100*share:7.2f}")
print(f"Stored charge after 2 t_c: {stored*us:.3f} uC/cm2")
print(f"Later deposited charge: {recovered*us:.3f} uC/cm2")
print(f"Discharge constant: {discharge_constant*us:.1f} us")
print(f"Off-time to 10% metal current: {t_tenth*us:.1f} us")
print("Train: on us, off us, min, max, mean metal current mA/cm2")
for on_time, low, high, mean in trains:
    print(f"  {on_time*us:.1f} {9*on_time*us:.1f} {low*1e3:.2f} "
          f"{high*1e3:.2f} {mean*1e3:.2f}")
for c_value in (10e-6, 50e-6):
    t_value = c_value * voltage / current
    print(f"C = {c_value*us:.0f} uF/cm2: t_c = {t_value*us:.0f} us, "
          f"2 t_c = {2*t_value*us:.0f} us")
print(f"Half-current time, base model: {t_half*us:.2f} us")
print(f"  C rising from 15 to 25 uF/cm2: {t_varying*us:.2f} us")
print(f"  voltage source with resistance: {t_source*us:.2f} us")
print(f"  divalent reverse branch: {t_divalent*us:.2f} us")
print(f"Bath conductivity: {conductivity:.1f} S/cm; gap: {electrode_gap:.1f} cm")
print(f"Bath resistance: {resistance:.1f} ohm cm2")
print(f"Ohmic voltage: {current*resistance:.2f} V")
print(f"Ion concentration: {concentration*1e3:.2f} mol/L")
print(f"Ion diffusivity: {diffusivity:.1e} cm2/s")
print(f"Sand time: {sand_time:.2f} s")
print(f"Surface depletion bound after 2 t_c: {100*depletion:.2f} %")
print(f"Nernst equilibrium shift bound: {nernst_shift*1e3:.3f} mV")
print(f"Rough surface site density: {site_density:.1e} per cm2")
print(f"Rough monolayer charge: {monolayer_charge*us:.0f} uC/cm2")
print(f"Total charge of 2 t_c pulse: {current*t_min*us:.2f} uC/cm2")
print(f"Monolayers per 2 t_c pulse: {current*t_min/monolayer_charge:.3f}")
print("verified")
```

Output:

```
Applied current density: 100 mA/cm2
Steady overpotential: 0.200 V
Double-layer capacitance: 20 uF/cm2
Temperature: 298.15 K
Kinetic voltage b: 51.39 mV; p = V/b: 3.892
Exchange current density: 2.04 mA/cm2
Charge to fill layer: 4.00 uC/cm2
Charging time t_c: 40.0 us
Changeover time scale tau: 10.28 us
Shortest useful pulse 2 t_c: 80.0 us = 0.080 ms
Time to 10% metal current: 17.5 us
Time to 50% metal current: 39.6 us
Time to 90% metal current: 62.1 us
Time to 99% metal current: 86.7 us
Largest error of logistic current fraction: 0.0200
Pulse: length/t_c, length us, final metal current %, charge share %
   0.5    20.0   12.62    5.10
   1.0    40.0   51.02   17.26
   2.0    80.0   98.09   50.25
   5.0   200.0  100.00   80.00
  10.0   400.0  100.00   90.00
Stored charge after 2 t_c: 3.980 uC/cm2
Later deposited charge: 3.980 uC/cm2
Discharge constant: 251.8 us
Off-time to 10% metal current: 91.5 us
Train: on us, off us, min, max, mean metal current mA/cm2
  1.0 9.0 9.54 10.49 10.00
  80.0 720.0 0.45 98.29 10.00
  400.0 3600.0 0.00 100.00 10.00
C = 10 uF/cm2: t_c = 20 us, 2 t_c = 40 us
C = 50 uF/cm2: t_c = 100 us, 2 t_c = 200 us
Half-current time, base model: 39.58 us
  C rising from 15 to 25 uF/cm2: 38.61 us
  voltage source with resistance: 37.69 us
  divalent reverse branch: 39.71 us
Bath conductivity: 0.2 S/cm; gap: 5.0 cm
Bath resistance: 25.0 ohm cm2
Ohmic voltage: 2.50 V
Ion concentration: 0.50 mol/L
Ion diffusivity: 1.0e-05 cm2/s
Sand time: 1.83 s
Surface depletion bound after 2 t_c: 0.66 %
Nernst equilibrium shift bound: 0.171 mV
Rough surface site density: 1.5e+15 per cm2
Rough monolayer charge: 240 uC/cm2
Total charge of 2 t_c pulse: 8.00 uC/cm2
Monolayers per 2 t_c pulse: 0.033
verified
```
